# How A-Site Radius Variance Shifts the Metal-Insulator Transition in Manganites: test program

```python
# RESULT UNDER TEST
# Manganites with equal doping and equal mean A-site radius share one mean
# tolerance factor, yet a radius variance s2 displaces oxygens transversely by
# <u^2> = kappa*s2.  Hopping falls by the factor 1 - c*<u^2>/d^2, with
# c = 11/2 at fixed Mn-Mn distance and for orbitals that follow the bonds, and
# a first-order metal-insulator transition shifts by
#   dT/ds2 = -(c*kappa/d^2) * (|K_metal| - |K_ins|) / (S_ins - S_metal).
# d: Mn-O length; K: hopping energy per Mn; S: entropy per Mn.
# Energies in eV, lengths in angstrom, temperatures in K.
import itertools
import numpy as np
from scipy import constants, sparse
from scipy.integrate import quad
from scipy.linalg import solve
from scipy.optimize import brentq, minimize
from scipy.special import expit

kB = constants.k / constants.e
rng = np.random.default_rng(7)

# ---------- inputs: tabulated ionic radii and rough model parameters ----------
x = 0.3
r_mean = 1.23
r_O = 1.40
r_Mn = (1 - x) * 0.645 + x * 0.53
radius = {"La": 1.216, "Nd": 1.163, "Ca": 1.18, "Sr": 1.31, "Ba": 1.47}
d = r_Mn + r_O
t0 = 0.30
k_MnO, k_AO, k_OO = 15.0, 3.0, 3.0
T_ref = 350.0
spin_entropy = (1 - x) * np.log(5) + x * np.log(4)   # in units of kB


def make_alloy(trivalent, small, large):
    """Fractions that give doping x and the common mean radius."""
    r3, ra, rb = radius[trivalent], radius[small], radius[large]
    b = (r_mean - (1 - x) * r3 - x * ra) / (rb - ra)
    return (trivalent, small, large), np.array([1 - x, x - b, b]), np.array([r3, ra, rb])


alloys = {"low": make_alloy("La", "Ca", "Sr"), "high": make_alloy("Nd", "Sr", "Ba")}
variance, tol_mean, tol_rms = {}, {}, {}
for name, (ions, frac, rad) in alloys.items():
    assert np.all(frac > 0)
    tol = (rad + r_O) / (np.sqrt(2) * (r_Mn + r_O))
    variance[name] = frac @ rad**2 - (frac @ rad)**2
    tol_mean[name] = frac @ tol
    tol_rms[name] = np.sqrt(frac @ (tol - frac @ tol)**2)
assert abs(tol_mean["low"] - tol_mean["high"]) < 1e-12
assert variance["high"] > variance["low"]

# ---------- one oxygen in its cage: nonlinear minimization, all occupations ----
corners = d * np.array([[1, 1], [1, -1], [-1, 1], [-1, -1]])


def cage_energy(u, delta):
    a_dist = np.linalg.norm(corners - u, axis=1)
    mn_dist = np.sqrt(d**2 + u @ u)
    return (0.5 * k_AO * np.sum((a_dist - np.sqrt(2) * d - delta)**2)
            + k_MnO * (mn_dist - d)**2)


cage_u2 = {}
for name, (ions, frac, rad) in alloys.items():
    total = 0.0
    for occ in itertools.product(range(3), repeat=4):
        occ = list(occ)
        best = minimize(cage_energy, np.array([1e-3, 2e-3]), args=(rad[occ] - r_mean,))
        total += np.prod(frac[occ]) * (best.x @ best.x)
    cage_u2[name] = total
    assert abs(total / variance[name] - 1) < 0.05   # anharmonic terms remain

# ---------- full lattice: central springs in a periodic supercell -------------
L = 6
N = L**3
cells = np.array(list(itertools.product(range(L), repeat=3)))
unit = np.eye(3, dtype=int)
site = {}
for c, cell in enumerate(cells):          # coordinates in units of d
    site[tuple(2 * cell)] = c                                  # Mn
    site[tuple(2 * cell + 1)] = N + c                          # A
    for j in range(3):
        site[tuple(2 * cell + unit[j])] = 2 * N + 3 * c + j    # O on axis j


def at(position):
    return site[tuple(np.mod(position, 2 * L))]


springs = []      # first atom, second atom, direction, kind (0 MnO, 1 AO, 2 OO)
O_atom, Mn_left, Mn_right = [], [], []
for c, cell in enumerate(cells):
    for j in range(3):
        pos = 2 * cell + unit[j]
        o = at(pos)
        O_atom.append(o)
        Mn_left.append(at(pos - unit[j]))
        Mn_right.append(at(pos + unit[j]))
        for s in (1, -1):
            springs.append((at(pos + s * unit[j]), o, -s * unit[j], 0))
        p, q = [m for m in range(3) if m != j]
        for s, w in itertools.product((1, -1), repeat=2):
            step = s * unit[p] + w * unit[q]
            springs.append((at(pos + step), o, -step / np.sqrt(2), 1))
        for m in range(j + 1, 3):
            for s, w in itertools.product((1, -1), repeat=2):
                step = s * unit[j] + w * unit[m]
                springs.append((at(pos + step), o, -step / np.sqrt(2), 2))
first = np.array([s[0] for s in springs])
second = np.array([s[1] for s in springs])
direc = np.array([s[2] for s in springs], dtype=float)
kind = np.array([s[3] for s in springs])
n_spring = len(springs)
rows = np.repeat(np.arange(n_spring), 3)
col1 = (3 * first[:, None] + np.arange(3)).ravel()
col2 = (3 * second[:, None] + np.arange(3)).ravel()
stretch = sparse.csr_matrix(
    (np.concatenate([-direc.ravel(), direc.ravel()]),
     (np.concatenate([rows, rows]), np.concatenate([col1, col2]))),
    shape=(n_spring, 15 * N))


def relax(delta_A, koo, freeze=False):
    """Displacements for columns of A-radius deviations."""
    k = np.array([k_MnO, k_AO, koo])[kind]
    rest = np.zeros((n_spring, delta_A.shape[1]))
    ao = kind == 1
    rest[ao] = delta_A[first[ao] - N]
    K = (stretch.T @ sparse.diags(k) @ stretch).toarray()
    pin = np.full(15 * N, 1e-6)           # removes free translation only
    if freeze:
        pin[:6 * N] = 1e7                 # holds Mn and A in place
    K[np.diag_indices_from(K)] += pin
    return solve(K, stretch.T @ (k[:, None] * rest), assume_a="pos")


def transverse(u):
    """Oxygen displacement normal to its Mn-Mn line, relative to the midpoint."""
    v = u.reshape(5 * N, 3)
    rel = v[O_atom] - 0.5 * (v[Mn_left] + v[Mn_right])
    axis = np.tile(np.arange(3), N)
    rel[np.arange(3 * N), axis] = 0.0
    return rel


single = np.zeros((N, 1))
single[0] = 1.0
n_arr = 24
columns, sample_var = [single[:, 0], np.ones(N)], {}
for name, (ions, frac, rad) in alloys.items():
    counts = np.rint(frac * N).astype(int)
    counts[-1] = N - counts[:-1].sum()
    radii = np.repeat(rad, counts)
    sample_var[name] = radii.var()
    for _ in range(n_arr):
        columns.append(rng.permutation(radii - radii.mean()))
u_all = relax(np.array(columns).T, k_OO)
kappa = np.sum(transverse(u_all[:, 0])**2) / 3
kappa_frozen = np.sum(transverse(relax(single, 0.0, True)[:, 0])**2) / 3
kappa_soft = np.sum(transverse(relax(single, k_OO / 3)[:, 0])**2) / 3
assert abs(kappa_frozen - 1) < 1e-4
assert np.max(np.abs(transverse(u_all[:, 1]))) < 1e-6   # the mean is invisible

lattice_u2, trap_gain = {}, {}
mno = kind == 0
for a, name in enumerate(alloys):
    block = u_all[:, 2 + a * n_arr: 2 + (a + 1) * n_arr]
    lattice_u2[name] = np.mean([np.sum(transverse(w)**2) / (3 * N) for w in block.T])
    # finite number of random arrangements: sampling noise of a few percent
    assert abs(lattice_u2[name] / (kappa * sample_var[name]) - 1) < 0.12
    gains = []
    for w in block.T:
        length = d + (stretch @ w)[mno]
        level = np.bincount(first[mno], 0.5 * t0 * (length / d)**-7, minlength=N)
        top = np.sort(level)[::-1][:int(round(x * N))]
        gains.append(np.sum(top - level.mean()) / N)
    trap_gain[name] = np.mean(gains)
assert lattice_u2["high"] > lattice_u2["low"]

# ---------- hopping through a displaced oxygen --------------------------------
c_bond = 11 / 2
pi_ratio = -0.46      # rough ratio of pi to sigma p-d coupling


def bond_factor(u2):
    a2 = u2 / d**2
    return (1 - a2) * (1 + a2)**-4.5


def tensor_hop(u, follow):
    """Mn-O-Mn hopping from p-d couplings of a 3z^2-r^2 orbital on each Mn."""
    length = np.hypot(u, d)
    p = []
    for n in (np.array([u, 0, d]) / length, np.array([u, 0, -d]) / length):
        axis = n if follow else np.array([0.0, 0.0, 1.0])
        D = (3 * np.outer(axis, axis) - np.eye(3)) / 2
        sig = n @ D @ n
        p.append(n * sig + 2 / np.sqrt(3) * pi_ratio * (D @ n - n * sig))
    return -(p[0] @ p[1]) * (length / d)**-7


h = 0.005
c_follow = (1 - tensor_hop(h * d, True)) / h**2
c_fixed = (1 - tensor_hop(h * d, False)) / h**2
assert abs(tensor_hop(0.3, True) - bond_factor(0.09)) < 1e-12
assert abs(c_follow - c_bond) < 0.01
c_fixed_formula = 7.5 - 2 * np.sqrt(3) * pi_ratio + (1 - np.sqrt(3) * pi_ratio)**2
assert abs(c_fixed - c_fixed_formula) < 0.02

# ---------- metal energy with the relaxed displacements, by diagonalization ---
orb = np.array([[-0.5, np.sqrt(3) / 2], [-0.5, -np.sqrt(3) / 2], [1.0, 0.0]])
twists = rng.uniform(0.3, 2.8, size=(3, 3))


def supercell_energy(factor):
    total = 0.0
    for tw in twists:
        H = np.zeros((N, 2, N, 2), dtype=complex)
        for c in range(N):
            for j in range(3):
                e = Mn_right[3 * c + j]
                hop = (-t0 * factor[3 * c + j] * np.exp(1j * tw[j] / L)
                       * np.outer(orb[j], orb[j]))
                H[c, :, e, :] += hop
                H[e, :, c, :] += hop.conj().T
        levels = np.linalg.eigvalsh(H.reshape(2 * N, 2 * N))
        total += levels[:int(round((1 - x) * N))].sum() / N
    return total / len(twists)


disp = transverse(u_all[:, 2 + n_arr])          # one high-variance arrangement
disp_u2 = np.sum(disp**2) / (3 * N)
E_clean = supercell_energy(np.ones(3 * N))
loss_diag = 1 - supercell_energy(bond_factor(np.sum(disp**2, axis=1))) / E_clean
loss_formula = c_bond * disp_u2 / d**2
assert abs(loss_diag / loss_formula - 1) < 0.08   # finite cell, higher orders

angle = 165.0
u_tilt = d * np.tan(np.radians(180 - angle) / 2)
tilt = np.zeros((3 * N, 3))
parity = np.repeat((-1.0)**cells.sum(axis=1), 3)
tilt[np.arange(3 * N), (np.tile(np.arange(3), N) + 1) % 3] = u_tilt * parity
E_tilted = np.mean([supercell_energy(bond_factor(np.sum((disp + s * tilt)**2, axis=1)))
                    for s in (1, -1)])
loss_tilt = 1 - E_tilted / (E_clean * bond_factor(u_tilt**2))

# ---------- coexistence of metal and localized phase --------------------------
M = 20
kk = 2 * np.pi * (np.arange(M) + 0.5) / M
kgrid = np.array(np.meshgrid(kk, kk, kk, indexing="ij")).reshape(3, -1).T
Hk = np.einsum("kj,ja,jb->kab", -2 * t0 * np.cos(kgrid), orb, orb)
bands = np.linalg.eigvalsh(Hk).ravel()
n_k = M**3


def metal(T, lam):
    """Free energy, hopping energy and entropy per Mn; lam scales all hopping."""
    e, kT = lam * bands, kB * T
    mu = brentq(lambda m: expit((m - e) / kT).sum() / n_k - (1 - x), -2.0, 2.0,
                xtol=1e-13)
    F = mu * (1 - x) - kT * np.logaddexp(0, (mu - e) / kT).sum() / n_k
    K = (expit((mu - e) / kT) * e).sum() / n_k
    return F, K, (K - F) / T


F_ref, K_ref, S_ref = metal(T_ref, 1.0)
E_loc = F_ref + kB * T_ref * spin_entropy


def transition(lam):
    return brentq(lambda T: metal(T, lam)[0] - E_loc + kB * T * spin_entropy,
                  30.0, 600.0, xtol=1e-6)


entropy_jump = kB * spin_entropy - S_ref
slope_cage = -c_bond / d**2 * abs(K_ref) / entropy_jump
d_var = variance["high"] - variance["low"]
T_MI, shift = {}, {}
for label, kap in (("lattice", kappa), ("cage", 1.0)):
    for name in alloys:
        T_MI[label, name] = transition(1 - c_bond * kap * variance[name] / d**2)
    shift[label] = T_MI[label, "high"] - T_MI[label, "low"]
    assert shift[label] < 0
    # the entropy of the metal varies slightly along the coexistence line
    assert abs(shift[label] / (slope_cage * kap * d_var) - 1) < 0.05
scaling_shift = -T_ref * c_bond * kappa * d_var / d**2
spin_factor = quad(lambda th: np.cos(th / 2) * np.sin(th) / 2, 0, np.pi)[0]
assert abs(spin_factor - 2 / 3) < 1e-10
trap_shift = -(trap_gain["high"] - trap_gain["low"]) / entropy_jump

# ---------- printed numbers ---------------------------------------------------
print(f"doping x: {x:.2f}; mean A radius: {r_mean:.3f} angstrom")
print("ionic radii (angstrom):", ", ".join(f"{i} {r:.3f}" for i, r in radius.items()))
print(f"radii O, mean Mn; Mn-O length d: {r_O:.3f}, {r_Mn:.4f}; {d:.4f} angstrom")
print(f"hopping t0: {t0:.2f} eV")
print(f"springs Mn-O, A-O, O-O: {k_MnO:.1f}, {k_AO:.1f}, {k_OO:.1f} eV/angstrom^2")
for name, (ions, frac, rad) in alloys.items():
    print(f"{name}-variance alloy:", ", ".join(f"{i} {f:.4f}" for i, f in zip(ions, frac)))
    print(f"  mean tolerance factor, its rms spread: {tol_mean[name]:.4f}, {tol_rms[name]:.4f}")
    print(f"  radius variance: {variance[name]:.5f} angstrom^2")
    print(f"  cage <u^2>, nonlinear: {cage_u2[name]:.5f} angstrom^2")
    print(f"  supercell radius variance: {sample_var[name]:.5f} angstrom^2")
    print(f"  supercell <u^2>, relaxed: {lattice_u2[name]:.5f} angstrom^2")
    print(f"  rms u from kappa*variance: {np.sqrt(kappa * variance[name]):.4f} angstrom")
    print(f"  hopping loss, relaxed lattice: {100 * c_bond * kappa * variance[name] / d**2:.3f} %")
    print(f"  T_MI, relaxed lattice: {T_MI['lattice', name]:.1f} K")
    print(f"  T_MI, simple cage: {T_MI['cage', name]:.1f} K")
    print(f"  hole-trapping gain per Mn, zero-temperature filling: {1000 * trap_gain[name]:.3f} meV")
print(f"variance difference: {d_var:.5f} angstrom^2")
print(f"kappa, Mn and A frozen, no O-O springs: {kappa_frozen:.4f}")
print(f"kappa, relaxed lattice: {kappa:.4f}")
print(f"kappa, O-O springs three times softer: {kappa_soft:.4f}")
print(f"c, orbitals following bonds (numerical): {c_follow:.3f}")
print(f"c, orbitals on crystal axes: {c_fixed:.3f}; p-d pi/sigma ratio {pi_ratio:.2f}")
print(f"test supercell <u^2>: {disp_u2:.5f} angstrom^2")
print(f"hopping-energy loss, diagonalized: {100 * loss_diag:.3f} %")
print(f"hopping-energy loss, formula: {100 * loss_formula:.3f} %")
print(f"mean tilt: angle {angle:.0f} deg, u {u_tilt:.3f} angstrom")
print(f"hopping-energy loss with mean tilt: {100 * loss_tilt:.3f} %")
print(f"chosen zero-variance T_MI: {T_ref:.0f} K")
print(f"metal hopping energy K per Mn at that T: {K_ref:.4f} eV")
print(f"localized-phase energy per Mn: {E_loc:.4f} eV")
print(f"spin entropy, metal entropy per Mn: {spin_entropy:.4f}, {S_ref / kB:.4f} kB")
print(f"slope dT/dvariance, cage: {slope_cage:.0f} K/angstrom^2")
print(f"slope dT/dvariance, relaxed lattice: {slope_cage * kappa:.0f} K/angstrom^2")
print(f"T_MI difference high-low, relaxed lattice: {shift['lattice']:.2f} K")
print(f"T_MI difference high-low, cage: {shift['cage']:.2f} K")
print(f"difference if T only scaled with bandwidth: {scaling_shift:.2f} K")
print(f"random-spin hopping factor: {spin_factor:.4f}")
print(f"lattice difference if hot phase keeps that share: {shift['lattice'] * (1 - spin_factor):.2f} K")
print(f"lattice difference with crystal-axis orbitals: {shift['lattice'] * c_fixed / c_bond:.2f} K")
print(f"extra difference from hole trapping, if holes filled levels as at zero temperature: {trap_shift:.2f} K")
print("checks complete")
```

It prints:

```
doping x: 0.30; mean A radius: 1.230 angstrom
ionic radii (angstrom): La 1.216, Nd 1.163, Ca 1.180, Sr 1.310, Ba 1.470
radii O, mean Mn; Mn-O length d: 1.400, 0.6105; 2.0105 angstrom
hopping t0: 0.30 eV
springs Mn-O, A-O, O-O: 15.0, 3.0, 3.0 eV/angstrom^2
low-variance alloy: La 0.7000, Ca 0.1092, Sr 0.1908
  mean tolerance factor, its rms spread: 0.9250, 0.0142
  radius variance: 0.00163 angstrom^2
  cage <u^2>, nonlinear: 0.00162 angstrom^2
  supercell radius variance: 0.00163 angstrom^2
  supercell <u^2>, relaxed: 0.00031 angstrom^2
  rms u from kappa*variance: 0.0175 angstrom
  hopping loss, relaxed lattice: 0.042 %
  T_MI, relaxed lattice: 348.6 K
  T_MI, simple cage: 342.6 K
  hole-trapping gain per Mn, zero-temperature filling: 1.437 meV
high-variance alloy: Nd 0.7000, Sr 0.1569, Ba 0.1431
  mean tolerance factor, its rms spread: 0.9250, 0.0391
  radius variance: 0.01239 angstrom^2
  cage <u^2>, nonlinear: 0.01202 angstrom^2
  supercell radius variance: 0.01241 angstrom^2
  supercell <u^2>, relaxed: 0.00234 angstrom^2
  rms u from kappa*variance: 0.0483 angstrom
  hopping loss, relaxed lattice: 0.317 %
  T_MI, relaxed lattice: 339.4 K
  T_MI, simple cage: 294.1 K
  hole-trapping gain per Mn, zero-temperature filling: 3.920 meV
variance difference: 0.01076 angstrom^2
kappa, Mn and A frozen, no O-O springs: 1.0000
kappa, relaxed lattice: 0.1879
kappa, O-O springs three times softer: 0.5630
c, orbitals following bonds (numerical): 5.500
c, orbitals on crystal axes: 12.320; p-d pi/sigma ratio -0.46
test supercell <u^2>: 0.00233 angstrom^2
hopping-energy loss, diagonalized: 0.316 %
hopping-energy loss, formula: 0.318 %
mean tilt: angle 165 deg, u 0.265 angstrom
hopping-energy loss with mean tilt: 0.249 %
chosen zero-variance T_MI: 350 K
metal hopping energy K per Mn at that T: -0.4070 eV
localized-phase energy per Mn: -0.3642 eV
spin entropy, metal entropy per Mn: 1.5425, 0.1262 kB
slope dT/dvariance, cage: -4537 K/angstrom^2
slope dT/dvariance, relaxed lattice: -853 K/angstrom^2
T_MI difference high-low, relaxed lattice: -9.16 K
T_MI difference high-low, cage: -48.54 K
difference if T only scaled with bandwidth: -0.96 K
random-spin hopping factor: 0.6667
lattice difference if hot phase keeps that share: -3.05 K
lattice difference with crystal-axis orbitals: -20.53 K
extra difference from hole trapping, if holes filled levels as at zero temperature: -20.35 K
checks complete
```
